# Why a tight-binding effective mass needs the Hamiltonian's second wavevector derivative: a program that tests the result

```python
"""Inverse effective mass in a finite orthonormal tight-binding basis.

Result under test, for a nondegenerate band n of the Bloch matrix H(k):
  d2E_n/dk_i dk_j = <n|d2H/dk_i dk_j|n>                        (direct term)
      + 2 Re sum_{m != n} <n|dH/dk_i|m><m|dH/dk_j|n>/(E_n-E_m) (interband sum)
and hbar^2/m* equals this curvature.
Example: honeycomb monolayer, orbitals A and B, lattice constant a,
hoppings t (A-B), t_A (A-A), t_B (B-B), gap E_g at the corner K of the zone.
Energies are in eV, lengths in nm, wavevectors in 1/nm.
"""
import numpy as np
import sympy as sp
import mpmath as mp
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import expit

FREE = const.hbar**2 / (const.m_e * const.e) * 1e18   # hbar^2/m0 in eV nm^2
a, t, t_A, t_B, E_g = 0.32, 1.10, 0.20, -0.10, 1.70
eps_A, eps_B = E_g + 3 * t_A, 3 * t_B                 # valence edge at K is zero
K = np.array([4 * np.pi / (3 * a), 0.0])
X = np.array([1.0, 0.0])
DELTAS = a * np.array([[0, 1 / np.sqrt(3)],
                       [0.5, -0.5 / np.sqrt(3)],
                       [-0.5, -0.5 / np.sqrt(3)]])
CELLS = a * np.array([[1, 0], [0.5, np.sqrt(3) / 2], [-0.5, np.sqrt(3) / 2]])


def make_bonds(t3=0.0):
    """List of (row orbital, column orbital, amplitude, displacement)."""
    bonds = [(0, 0, eps_A, np.zeros(2)), (1, 1, eps_B, np.zeros(2))]
    for d in DELTAS:
        bonds += [(0, 1, t, d), (1, 0, t, -d)]
        bonds += [(0, 1, t3, -2 * d), (1, 0, t3, 2 * d)]
    for r in CELLS:
        for s in (1, -1):
            bonds += [(0, 0, t_A, s * r), (1, 1, t_B, s * r)]
    return bonds


BONDS = make_bonds()


def bloch(k, shift=np.zeros(2), bonds=BONDS):
    """H and its first and second k derivatives; shift sets the phase convention."""
    k = np.asarray(k, float)
    shape = k.shape[:-1] + (2, 2)
    H = np.zeros(shape, complex)
    dH = np.zeros((2,) + shape, complex)
    d2H = np.zeros((2, 2) + shape, complex)
    for i, j, amplitude, d in bonds:
        r = d - shift * (j - i)
        term = amplitude * np.exp(1j * (k @ r))
        H[..., i, j] += term
        for p in range(2):
            dH[p][..., i, j] += 1j * r[p] * term
            for q in range(2):
                d2H[p, q][..., i, j] -= r[p] * r[q] * term
    return H, dH, d2H


def band_terms(H, dH, d2H, n):
    """Direct term, interband sum and slope of band n."""
    e, v = np.linalg.eigh(H)
    vh = np.conj(np.swapaxes(v, -1, -2))
    first = vh @ dH @ v
    direct = (vh @ d2H @ v)[..., n, n].real
    inter = np.zeros(direct.shape)
    for m in range(H.shape[-1]):
        if m != n:
            product = first[:, None, ..., n, m] * first[None, :, ..., m, n]
            inter += 2 * product.real / (e[..., n] - e[..., m])
    return direct, inter, first[..., n, n].real


def second_difference(f, h):
    return (f(h) - 2 * f(0.0) + f(-h)) / h**2


def refined_difference(f, h):
    """Two step sizes combined to cancel the h^2 error."""
    return (4 * second_difference(f, h / 2) - second_difference(f, h)) / 3


def energy(k, n):
    return np.linalg.eigvalsh(bloch(k)[0])[..., n]


def numerical_hessian(k, n, h=0.02):
    along = [refined_difference(lambda s: energy(k + s * np.array(u), n), h)
             for u in ((1., 0.), (0., 1.), (1., 1.))]
    xy = (along[2] - along[0] - along[1]) / 2
    return np.array([[along[0], xy], [xy, along[1]]])


# Double commutator for kinetic energy plus a local potential
x, hb, m0 = sp.symbols("x hbar m0", positive=True)
V, psi = sp.Function("V")(x), sp.Function("psi")(x)


def apply_H(f):
    return -hb**2 / (2 * m0) * sp.diff(f, x, 2) + V * f


double_comm = x**2 * apply_H(psi) - 2 * x * apply_H(x * psi) + apply_H(x**2 * psi)
assert sp.simplify(sp.expand(-double_comm - hb**2 / m0 * psi)) == 0

# General formula on a random four-band chain, dimensionless k
rng = np.random.default_rng(7)
hops = [0.25 * (rng.normal(size=(4, 4)) + 1j * rng.normal(size=(4, 4)))
        for _ in range(2)]


def chain(k, order=0):
    H = np.diag([0., 3., 6., 9.]).astype(complex) * (order == 0)
    for R, T in enumerate(hops, start=1):
        term = (1j * R)**order * T * np.exp(1j * k * R)
        H = H + term + term.conj().T
    return H


k0 = 0.7
chain_curvature = []
for n in range(4):
    d, s, _ = band_terms(chain(k0), chain(k0, 1)[None], chain(k0, 2)[None, None], n)
    numeric = refined_difference(
        lambda q: np.linalg.eigvalsh(chain(k0 + q))[n], 0.005)
    assert abs(d[0, 0] + s[0, 0] - numeric) < 1e-6
    chain_curvature.append(numeric)

# Elimination of two remote bands moves their share into the direct term
e0, v0 = np.linalg.eigh(chain(k0))


def folded(q):
    M = v0.conj().T @ chain(k0 + q) @ v0
    return M[:2, :2] + M[:2, 2:] @ np.linalg.solve(
        e0[0] * np.eye(2) - M[2:, 2:], M[2:, :2])


folded_direct = refined_difference(lambda q: folded(q)[0, 0].real, 0.005)
folded_slope = (folded(1e-4) - folded(-1e-4))[0, 1] / 2e-4
folded_total = folded_direct + 2 * abs(folded_slope)**2 / (e0[0] - e0[1])
assert abs(folded_total - chain_curvature[0]) < 1e-5

# Plane-wave crystal in one dimension: the direct term is hbar^2/m0
G = 2 * np.pi / a * np.arange(-10, 11)
V_G, k_pw = 1.5, 0.3 * np.pi / a
V_matrix = V_G * (np.eye(21, k=1) + np.eye(21, k=-1))


def plane_wave_H(k):
    return np.diag(FREE / 2 * (k + G)**2) + V_matrix


pw_d, pw_s, _ = band_terms(plane_wave_H(k_pw), np.diag(FREE * (k_pw + G))[None],
                           (FREE * np.eye(21))[None, None], 0)
pw_numeric = refined_difference(
    lambda q: np.linalg.eigvalsh(plane_wave_H(k_pw + q))[0], 0.05)
assert abs(pw_d[0, 0] + pw_s[0, 0] - pw_numeric) < 1e-6

# Monolayer at K: general formula, closed form and finite differences
direct, inter, total, numeric_K = {}, {}, {}, {}
for n, sign, t_same in ((0, -1, t_B), (1, 1, t_A)):
    d, s, _ = band_terms(*bloch(K), n)
    numeric = numerical_hessian(K, n)
    closed = 1.5 * a**2 * (sign * t**2 / E_g + t_same)
    assert np.allclose(d + s, numeric, atol=1e-7)
    assert np.allclose(numeric, closed * np.eye(2), atol=1e-7)
    direct[n], inter[n], total[n] = d[0, 0], s[0, 0], d[0, 0] + s[0, 0]
    numeric_K[n] = numeric[0, 0]

# Linear Dirac limit: the interband sum alone is then the full curvature
H_K, dH_K, _ = bloch(K)
for n in (0, 1):
    dirac = refined_difference(
        lambda q: np.linalg.eigvalsh(H_K + q * dH_K[0])[n], 0.02)
    assert abs(dirac - inter[n]) < 1e-7

# One-orbital description of the conduction band


def one_orbital(q):
    H = bloch(K + q * X)[0]
    return H[0, 0].real + abs(H[0, 1])**2 / (E_g - H[1, 1].real)


one_orbital_direct = refined_difference(one_orbital, 0.02)
assert abs(one_orbital_direct - numeric_K[1]) < 1e-7

# General point: full tensor, trace rule and phase convention
k_gen = np.array([5.0, 3.0])
hessians = [numerical_hessian(k_gen, n) for n in (0, 1)]
trace_d2H = np.trace(bloch(k_gen)[2], axis1=-2, axis2=-1).real
assert np.allclose(hessians[0] + hessians[1], trace_d2H, atol=1e-7)
split = []
for shift in (np.zeros(2), DELTAS[1]):
    d, s, _ = band_terms(*bloch(k_gen, shift), 1)
    assert np.allclose(d + s, hessians[1], atol=1e-7)
    split.append((d[0, 0], s[0, 0]))
assert abs(split[0][0] - split[1][0]) > 1e-4

# Zone average and position of the band edges
N = 60
recip = 2 * np.pi * np.linalg.inv(CELLS[:2]).T
u = np.arange(N) / N
grid = u[:, None, None] * recip[0] + u[None, :, None] * recip[1]
d, s, _ = band_terms(*bloch(grid), 1)
mean_direct, mean_inter = d[0, 0].mean(), s[0, 0].mean()
assert abs(mean_direct + mean_inter) < 1e-9 and mean_inter > 1e-3
bands = np.linalg.eigvalsh(bloch(grid)[0])
assert abs(bands[..., 1].min() - E_g) < 1e-9 and abs(bands[..., 0].max()) < 1e-9

# Error of the plain second difference against its leading-order prediction
mp.mp.dps = 40


def conduction_closed(k):
    w = (1 + 2 * mp.cos(k * a / 2))**2
    h_A, h_B = eps_A + t_A * (w - 3), eps_B + t_B * (w - 3)
    return (h_A + h_B) / 2 + mp.sqrt((h_A - h_B)**2 / 4 + t**2 * w)


fourth = float(mp.diff(conduction_closed, 4 * mp.pi / (3 * mp.mpf(a)), 4))
steps = (0.4, 0.1, 0.01, 1e-6)
errors = [second_difference(lambda q: energy(K + q * X, 1), h) - total[1]
          for h in steps]
assert abs(errors[1] / (steps[1]**2 * fourth / 12) - 1) < 0.02
assert abs(errors[3]) > abs(errors[2])

# Neglected effects: filling and temperature
density, T, degeneracy = 0.1, 300.0, 4                # 1/nm^2, K, spin x valley
kT = const.k * T / const.e
k_F = np.sqrt(4 * np.pi * density / degeneracy)
parabola = total[1] * k_F**2 / 2
toward_gamma = energy(K - k_F * X, 1) - E_g
away_gamma = energy(K + k_F * X, 1) - E_g
nodes, weights = np.polynomial.legendre.leggauss(80)
radius, weights = 2 * (nodes + 1), 2 * weights         # radius from 0 to 4 1/nm
angle = 2 * np.pi * np.arange(36) / 36
disk = K + radius[:, None, None] * np.stack([np.cos(angle), np.sin(angle)], -1)
area = (weights * radius)[:, None] * (2 * np.pi / 36) * np.ones(36)
E_disk = energy(disk, 1) - E_g
d, s, slope = band_terms(*bloch(disk), 1)


def filling(mu):
    return degeneracy * np.sum(area * expit((mu - E_disk) / kT)) / (2 * np.pi)**2


mu = brentq(lambda z: filling(z) - density, -0.5, 0.5)
occ = expit((mu - E_disk) / kT)
mean_curvature = np.sum(area * occ * (d + s)[0, 0]) / np.sum(area * occ)
by_parts = np.sum(area * occ * (1 - occ) / kT * slope[0]**2) / np.sum(area * occ)
assert abs(mean_curvature / by_parts - 1) < 1e-6

# Neglected effects: spin splitting of the valence orbital, third neighbours
spin_split, t3 = 0.15, 0.05
H_so, dH_so, d2H_so = bloch(K)
H_so = H_so - np.diag([0.0, spin_split])
so = [sum(band_terms(H_so, dH_so, d2H_so, n)[:2])[0, 0] for n in (0, 1)]
third = sum(band_terms(*bloch(K, bonds=make_bonds(t3)), 1)[:2])[0, 0]
assert abs(third - 1.5 * a**2 * ((t - 2 * t3)**2 / E_g + t_A)) < 1e-9

print(f"a = {a:.2f} nm, t = {t:.2f} eV, t_A = {t_A:.2f} eV, t_B = {t_B:.2f} eV")
print(f"gap at K = {E_g:.2f} eV; on-site A, B = {eps_A:.2f}, {eps_B:.2f} eV")
print(f"K = {K[0]:.4f} 1/nm; hbar^2/m0 = {FREE:.6f} eV nm^2")
for n, name in ((1, "conduction"), (0, "valence")):
    print(f"-- {name} band at K, curvatures in eV nm^2")
    print(f"direct term           {direct[n]: .6f}")
    print(f"interband sum         {inter[n]: .6f}")
    print(f"total                 {total[n]: .6f}")
    print(f"finite difference     {numeric_K[n]: .6f}")
    print(f"signed m*/m0, full formula       {FREE / total[n]: .4f}")
    print(f"signed m*/m0, interband only     {FREE / inter[n]: .4f}")
    print(f"signed m*/m0, hbar^2/m0 as direct{FREE / (FREE + inter[n]): .4f}")
print(f"conduction m* = {FREE / total[1] * const.m_e:.4e} kg")
print(f"sum of both curvatures at K = {numeric_K[0] + numeric_K[1]:.6f} eV nm^2")
print(f"one-orbital direct term, conduction = {one_orbital_direct:.6f} eV nm^2")
print("-- zone average, conduction xx, atomic-position phases, eV nm^2")
print(f"direct {mean_direct:.6f}, interband {mean_inter:.6f}")
print(f"-- conduction xx at k = ({k_gen[0]:.1f}, {k_gen[1]:.1f}) 1/nm, eV nm^2")
for name, (d_xx, s_xx) in zip(("atomic-position", "unit-cell"), split):
    print(f"{name} phases: direct {d_xx:.6f}, interband {s_xx:.6f}, "
          f"total {d_xx + s_xx:.6f}")
print(f"finite difference there = {hessians[1][0, 0]:.6f} eV nm^2")
print("-- plain second difference at K, conduction")
print(f"fourth derivative along x = {fourth:.5f} eV nm^4")
for h, err in zip(steps, errors):
    print(f"h = {h:.0e} 1/nm: error {err: .2e}, h^2 law {h**2 * fourth / 12: .2e} eV nm^2")
print(f"-- plane-wave crystal, V_G = {V_G:.1f} eV, k = {k_pw:.4f} 1/nm, eV nm^2")
print(f"direct {pw_d[0, 0]:.6f}, interband {pw_s[0, 0]:.6f}, "
      f"difference {pw_numeric:.6f}")
print("-- neglected effects")
print(f"density = {density * 1e14:.1e} 1/cm^2, T = {T:.0f} K, kT = {kT * 1e3:.2f} meV")
print(f"k_F = {k_F:.4f} 1/nm, parabolic energy at k_F = {parabola * 1e3:.2f} meV")
print(f"band energy at k_F toward Gamma = {toward_gamma * 1e3:.2f} meV")
print(f"band energy at k_F away from Gamma = {away_gamma * 1e3:.2f} meV")
print(f"chemical potential from band edge = {mu * 1e3:.2f} meV")
print(f"m*/m0 from occupation-averaged inverse mass = {FREE / mean_curvature:.4f}")
print(f"one spin per valley, B level lowered by {spin_split:.2f} eV: m*/m0 conduction "
      f"{FREE / so[1]:.4f}, valence {FREE / so[0]:.4f}")
print(f"third-neighbour hopping {t3:.2f} eV: conduction m*/m0 = {FREE / third:.4f}")
print("PASS")
```

Running it gives:

```
a = 0.32 nm, t = 1.10 eV, t_A = 0.20 eV, t_B = -0.10 eV
gap at K = 1.70 eV; on-site A, B = 2.30, -0.30 eV
K = 13.0900 1/nm; hbar^2/m0 = 0.076200 eV nm^2
-- conduction band at K, curvatures in eV nm^2
direct term            0.030720
interband sum          0.109327
total                  0.140047
finite difference      0.140047
signed m*/m0, full formula        0.5441
signed m*/m0, interband only      0.6970
signed m*/m0, hbar^2/m0 as direct 0.4107
-- valence band at K, curvatures in eV nm^2
direct term           -0.015360
interband sum         -0.109327
total                 -0.124687
finite difference     -0.124687
signed m*/m0, full formula       -0.6111
signed m*/m0, interband only     -0.6970
signed m*/m0, hbar^2/m0 as direct-2.3002
conduction m* = 4.9564e-31 kg
sum of both curvatures at K = 0.015360 eV nm^2
one-orbital direct term, conduction = 0.140047 eV nm^2
-- zone average, conduction xx, atomic-position phases, eV nm^2
direct -0.022402, interband 0.022402
-- conduction xx at k = (5.0, 3.0) 1/nm, eV nm^2
atomic-position phases: direct -0.036512, interband 0.002544, total -0.033968
unit-cell phases: direct -0.065526, interband 0.031558, total -0.033968
finite difference there = -0.033968 eV nm^2
-- plain second difference at K, conduction
fourth derivative along x = -0.07072 eV nm^4
h = 4e-01 1/nm: error -9.33e-04, h^2 law -9.43e-04 eV nm^2
h = 1e-01 1/nm: error -5.89e-05, h^2 law -5.89e-05 eV nm^2
h = 1e-02 1/nm: error -5.89e-07, h^2 law -5.89e-07 eV nm^2
h = 1e-06 1/nm: error  1.17e-03, h^2 law -5.89e-15 eV nm^2
-- plane-wave crystal, V_G = 1.5 eV, k = 2.9452 1/nm, eV nm^2
direct 0.076200, interband -0.009515, difference 0.066684
-- neglected effects
density = 1.0e+13 1/cm^2, T = 300 K, kT = 25.85 meV
k_F = 0.5605 1/nm, parabolic energy at k_F = 22.00 meV
band energy at k_F toward Gamma = 22.83 meV
band energy at k_F away from Gamma = 20.60 meV
chemical potential from band edge = 5.92 meV
m*/m0 from occupation-averaged inverse mass = 0.5856
one spin per valley, B level lowered by 0.15 eV: m*/m0 conduction 0.5809, valence -0.6579
third-neighbour hopping 0.05 eV: conduction m*/m0 = 0.6294
PASS
```
